# How light is the light hole of GaAs, and why?: a program that tests the result

```python
"""
Result under test: the light-hole mass of GaAs from coupling to the lowest
conduction band, with the free-electron term kept,
    m_lh / m0 = 1 / ( (2/3) E_P / E_g - 1 ).
Symbols: E_P Kane energy = 2 |<S|p_z|Z>|^2 / m0, E_g gap, delta spin-orbit
splitting, h = hbar^2 / (2 m0), k wave number, Q inverse-mass strength of
the higher p-like conduction states. Energies in eV, lengths in nm, masses
in units of m0. The valence-band top is the zero of energy.
The formulas are compared with diagonalization of a Hamiltonian built in
the orbital basis S, X, Y, Z, X', Y', Z' times spin.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

h = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
E_P, E_g = 28.8, 1.52
delta = 0.34            # rough GaAs spin-orbit splitting
gap_room = 1.42         # rough GaAs gap at 300 K
heavy_mass = 0.35       # rough GaAs heavy-hole mass along [100]
E_remote = 4.5          # rough energy of the higher p-like states
k_example = 0.2         # 1/nm
thermal = const.k * 300 / const.e

# Angular momentum 1 in the real basis X, Y, Z, and the spin matrices
L = np.zeros((3, 3, 3), complex)
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    L[a, b, c], L[a, c, b] = -1j, 1j
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LS = sum(np.kron(L[i], pauli[i] / 2) for i in range(3))


def bands(kvec, kane=E_P, gap=E_g, so=delta, Q=0.0):
    """All band energies in ascending order at wave vector kvec."""
    kvec = np.asarray(kvec, float)
    orb = np.diag([gap, 0, 0, 0] + [E_remote] * 3).astype(complex)
    orb += h * (kvec @ kvec) * np.eye(7)
    for i in range(3):
        orb[0, 1 + i] = 1j * np.sqrt(kane * h) * kvec[i]
        orb[1 + i, 0] = np.conj(orb[0, 1 + i])
        for j in range(3):
            if i != j:
                other = 3 - i - j
                value = 1j * np.sqrt(Q * E_remote * h) * kvec[other]
                orb[1 + i, 4 + j] = value
                orb[4 + j, 1 + i] = np.conj(value)
    H = np.kron(orb, np.eye(2))
    H[2:8, 2:8] += 2 * so / 3 * (LS - 0.5 * np.eye(6))
    return np.linalg.eigvalsh(H)


def inverse_hole_mass(direction, index, **options):
    """Minus the band curvature at the zone centre, for a band edge at 0."""
    unit = np.array(direction, float) / np.linalg.norm(direction)
    k = 2e-3
    return -bands(k * unit, **options)[index] / (h * k * k)


SPLIT, LIGHT, HEAVY, ELECTRON = 0, 2, 4, 6
d100, d110, d111 = (1, 0, 0), (1, 1, 0), (1, 1, 1)

# Second-order mass formula, tested on a one-dimensional crystal (atomic units)
G = np.arange(-8, 9)
V = 0.1 * sum(np.eye(17, k=s) for s in (-2, -1, 1, 2))


def crystal(k):
    return np.linalg.eigh(np.diag((k + G)**2 / 2) + V)


e0, u0 = crystal(0.0)
step = 1e-3
curvature = (crystal(step)[0][1] + crystal(-step)[0][1] - 2 * e0[1]) / step**2
p = u0.T @ (G[:, None] * u0)
second_order = 1 + 2 * sum(p[1, m]**2 / (e0[1] - e0[m])
                           for m in range(17) if m != 1)
assert curvature < 0
assert abs(curvature / second_order - 1) < 1e-3

# Spin-orbit levels and the Z-weight inside the J = 3/2 quartet
levels, states = np.linalg.eigh(2 * delta / 3 * (LS - 0.5 * np.eye(6)))
assert np.allclose(levels, [-delta] * 2 + [0] * 4, atol=1e-12)
quartet = states[:, 2:]
Z_projector = np.kron(np.diag([0, 0, 1]), np.eye(2))
weights = np.linalg.eigvalsh(quartet.conj().T @ Z_projector @ quartet)
assert np.allclose(weights, [0, 0, 2 / 3, 2 / 3], atol=1e-12)

# Main formula: direction, splitting and parameters are varied
coupling_term = 2 / 3 * E_P / E_g
inv_light = coupling_term - 1
m_light = 1 / inv_light
for direction in (d100, d110, d111, (1, 2, 4)):
    for so in (0.2, delta, 0.8):
        value = inverse_hole_mass(direction, LIGHT, so=so)
        assert abs(value / inv_light - 1) < 1e-4
    assert abs(inverse_hole_mass(direction, HEAVY) + 1) < 1e-4
inv_room = 2 / 3 * E_P / gap_room - 1
assert abs(inverse_hole_mass(d100, LIGHT, gap=gap_room) / inv_room - 1) < 1e-4
inv_low = 2 / 3 * 0.9 * E_P / E_g - 1
assert abs(inverse_hole_mass(d100, LIGHT, kane=0.9 * E_P) / inv_low - 1) < 1e-4
assert abs(m_light - 0.086) < 0.0005

# No spin-orbit splitting: the light band is then the lowest pair
inv_no_so = E_P / E_g - 1
assert abs(inverse_hole_mass(d110, SPLIT, so=0.0) / inv_no_so - 1) < 1e-4

# Electron mass of the same model
inv_electron = 1 + E_P / 3 * (2 / E_g + 1 / (E_g + delta))
k_small = 2e-3
electron_numeric = (bands([0, 0, k_small])[ELECTRON] - E_g) / (h * k_small**2)
assert abs(electron_numeric / inv_electron - 1) < 1e-4

# Finite wave number: worked example and secular equation
free_energy = h * k_example**2
coupling_shift = -2 / 3 * E_P * free_energy / E_g
parabolic = free_energy + coupling_shift
full = bands([0, 0, k_example])[LIGHT]
shifted = full - free_energy
left = shifted * (shifted - E_g) * (shifted + delta)
right = E_P * free_energy * (shifted + 2 * delta / 3)
assert abs(left / right - 1) < 1e-9
assert abs(full) < abs(parabolic) and abs(full / parabolic - 1) < 0.06


def mass_at_energy(energy):
    k = brentq(lambda q: -bands([0, 0, q])[LIGHT] - energy, 1e-3, 0.6,
               xtol=1e-13)
    return h * k * k / energy, k


r = 1.5 * E_g / E_P
slope = (1 / E_g + 1 / (2 * delta)) / (1 - r)**2
small_energy = 0.002
numeric_slope = (mass_at_energy(small_energy)[0] / m_light - 1) / small_energy
assert abs(numeric_slope / slope - 1) < 0.02
m_thermal, k_thermal = mass_at_energy(thermal)
assert m_thermal > m_light

# Higher p-like conduction states, strength set by the rough heavy mass
Q = 1 + 1 / heavy_mass
inv_remote_100 = inv_light + Q / 3
inv_remote_111 = inv_light + Q
assert abs(inverse_hole_mass(d100, HEAVY, Q=Q) * heavy_mass - 1) < 1e-3
assert abs(inverse_hole_mass(d100, LIGHT, Q=Q) / inv_remote_100 - 1) < 1e-3
assert abs(inverse_hole_mass(d111, LIGHT, Q=Q) / inv_remote_111 - 1) < 1e-3
E_P_refit = E_P - 1.5 * E_g * Q / 3
refit_100 = inverse_hole_mass(d100, LIGHT, Q=Q, kane=E_P_refit)
refit_111 = inverse_hole_mass(d111, LIGHT, Q=Q, kane=E_P_refit)
assert abs(refit_100 / inv_light - 1) < 1e-3
assert refit_111 > 1.1 * inv_light


def change(mass):
    return 100 * (mass / m_light - 1)


print(f"Kane energy E_P (input): {E_P:.1f} eV")
print(f"gap E_g (input): {E_g:.2f} eV")
print(f"spin-orbit splitting (rough input): {delta:.2f} eV")
print(f"h = hbar^2/(2 m0): {h:.5f} eV nm^2")
print(f"ratio E_P/E_g: {E_P / E_g:.3f}")
print(f"Z-weight of light hole, computed: {weights[-1]:.4f}")
print(f"coupling term (2/3)E_P/E_g: {coupling_term:.3f}")
print(f"inverse light-hole mass: {inv_light:.3f} /m0")
print(f"LIGHT-HOLE MASS: {m_light:.4f} m0")
print(f"light-hole mass in kg: {m_light * const.m_e:.3e} kg")
print(f"same by diagonalization: {1 / inverse_hole_mass(d100, LIGHT):.4f} m0")
print(f"free-electron term dropped: {1 / coupling_term:.4f} m0")
print(f"light mass if splitting were zero: {1 / inv_no_so:.4f} m0")
print(f"heavy-hole inverse mass, this model: "
      f"{inverse_hole_mass(d100, HEAVY):.3f} /m0")
print(f"electron mass, this model: {1 / inv_electron:.4f} m0")
print(f"1D crystal, inverse mass by differences: {curvature:.4f}")
print(f"1D crystal, inverse mass by sum: {second_order:.4f}")
print(f"example wave number: {k_example:.2f} 1/nm")
print(f"example free-electron energy: {1e3 * free_energy:.3f} meV")
print(f"example coupling shift: {1e3 * coupling_shift:.3f} meV")
print(f"example parabolic energy: {1e3 * parabolic:.3f} meV")
print(f"example full diagonalization: {1e3 * full:.3f} meV")
print(f"thermal energy at 300 K: {1e3 * thermal:.2f} meV")
print(f"wave number at that hole energy: {k_thermal:.4f} 1/nm")
print(f"initial relative mass growth: {slope:.3f} per eV")
print(f"mass at thermal energy: {m_thermal:.4f} m0")
print(f"  change: {change(m_thermal):+.1f} %")
print(f"gap at 300 K (rough input): {gap_room:.2f} eV")
print(f"mass with that gap: {1 / inv_room:.4f} m0")
print(f"  change: {change(1 / inv_room):+.1f} %")
print(f"mass with E_P lower by 10 %: {1 / inv_low:.4f} m0")
print(f"  change: {change(1 / inv_low):+.1f} %")
print(f"heavy mass [100] (rough input): {heavy_mass:.2f} m0")
print(f"remote-band strength Q: {Q:.3f}")
print(f"light mass with remote p states [100]: {1 / inv_remote_100:.4f} m0")
print(f"  change: {change(1 / inv_remote_100):+.1f} %")
print(f"light mass with remote p states [111]: {1 / inv_remote_111:.4f} m0")
print(f"  change: {change(1 / inv_remote_111):+.1f} %")
print(f"E_P restoring the estimate along [100]: {E_P_refit:.2f} eV")
print(f"light mass [111] with that E_P: {1 / refit_111:.4f} m0")
print("every check passed")
```

Output:

```
Kane energy E_P (input): 28.8 eV
gap E_g (input): 1.52 eV
spin-orbit splitting (rough input): 0.34 eV
h = hbar^2/(2 m0): 0.03810 eV nm^2
ratio E_P/E_g: 18.947
Z-weight of light hole, computed: 0.6667
coupling term (2/3)E_P/E_g: 12.632
inverse light-hole mass: 11.632 /m0
LIGHT-HOLE MASS: 0.0860 m0
light-hole mass in kg: 7.832e-32 kg
same by diagonalization: 0.0860 m0
free-electron term dropped: 0.0792 m0
light mass if splitting were zero: 0.0557 m0
heavy-hole inverse mass, this model: -1.000 /m0
electron mass, this model: 0.0532 m0
1D crystal, inverse mass by differences: -7.3981
1D crystal, inverse mass by sum: -7.3982
example wave number: 0.20 1/nm
example free-electron energy: 1.524 meV
example coupling shift: -19.250 meV
example parabolic energy: -17.726 meV
example full diagonalization: -16.949 meV
thermal energy at 300 K: 25.85 meV
wave number at that hole energy: 0.2502 1/nm
initial relative mass growth: 2.510 per eV
mass at thermal energy: 0.0923 m0
  change: +7.3 %
gap at 300 K (rough input): 1.42 eV
mass with that gap: 0.0799 m0
  change: -7.1 %
mass with E_P lower by 10 %: 0.0964 m0
  change: +12.2 %
heavy mass [100] (rough input): 0.35 m0
remote-band strength Q: 3.857
light mass with remote p states [100]: 0.0774 m0
  change: -10.0 %
light mass with remote p states [111]: 0.0646 m0
  change: -24.9 %
E_P restoring the estimate along [100]: 25.87 eV
light mass [111] with that E_P: 0.0704 m0
every check passed
```
